# Unmoved between STM frames does not mean no hop: a numerical check

```python
"""
Result under test: an adatom hopping at random on a row of sites, with N hops
expected between two STM frames, is found on its starting site with probability
    f(N) = exp(-N) I0(N),   not exp(-N).
Symbols: N = (total hop rate) * (frame interval); I0, I1 = modified Bessel
functions; n = displacement in sites; "naive" = reading -ln f as the mean hops.
Master equations use time in units of the mean waiting time, so time equals N.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0e, i1e, ive

K_B = const.k / const.e          # eV per K


def unmoved(N):
    return i0e(N)                # i0e(N) = exp(-N) I0(N) for N >= 0


def invert(f):
    return brentq(lambda N: unmoved(N) - f, 1e-9, 1e4, xtol=1e-13)


def chain(N, half=40, right=0.5, double=0.0):
    """Displacement distribution from the master equation on a long chain."""
    size = 2 * half + 1
    G = -np.eye(size)
    for i in range(size):
        for step, rate in ((1, right * (1 - double)),
                           (-1, (1 - right) * (1 - double)),
                           (2, right * double), (-2, (1 - right) * double)):
            if 0 <= i + step < size:
                G[i + step, i] += rate
    return expm(N * G)[:, half]


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


# ---- return chances by listing every hop sequence ----
for m in range(1, 5):
    walks = list(itertools.product((-1, 1), repeat=2 * m))
    share = sum(sum(w) == 0 for w in walks) / len(walks)
    assert abs(share - math.comb(2 * m, m) / 4**m) < 1e-14
    assert all(sum(w) != 0 for w in itertools.product((-1, 1), repeat=2*m - 1))

# ---- master equation against the Bessel distribution and its moments ----
sites = np.arange(-40, 41)
for N in (0.1, 1.0, 5.0):
    p = chain(N)
    assert np.max(np.abs(p - ive(np.abs(sites), N))) < 1e-11
    assert abs(p @ sites**2 - N) < 1e-8
    assert abs(p @ sites**4 - (3 * N**2 + N)) < 1e-6
    assert p[40] > math.exp(-N)

# ---- limits of few and many hops ----
small = 0.01
f_small = chain(small)[40]
assert abs(f_small - (1 - small + 0.75 * small**2)) < 0.5 * small**3
assert abs(-math.log(f_small) - (small - small**2 / 4)) < 1e-8
large = 50.0
f_large = chain(large, half=80)[80]
asym = (1 + 1 / (8 * large)) / math.sqrt(2 * math.pi * large)
assert abs(f_large / asym - 1) < 1e-4

# ---- trajectories from random waiting times, one hop expected ----
rng = np.random.default_rng(12345)
walkers, max_hops, pairs = 200000, 20, 500
hop_times = np.cumsum(rng.exponential(1.0, (walkers, max_hops)), axis=1)
assert hop_times[:, -1].min() > 1.0
path = np.zeros((walkers, max_hops + 1), dtype=int)
path[:, 1:] = np.cumsum(rng.choice((-1, 1), (walkers, max_hops)), axis=1)
rows = np.arange(walkers)
looks = 10
always_home = np.ones(walkers, dtype=bool)
for j in range(1, looks + 1):
    count = np.sum(hop_times <= j / looks, axis=1)
    place = path[rows, count]
    always_home &= place == 0
home = place == 0
f1 = unmoved(1.0)
f_looks = unmoved(1.0 / looks)**looks
hidden = 1 - math.exp(-1.0) / f1


def close_to(sample, prob):
    error = math.sqrt(prob * (1 - prob) / len(sample))
    return abs(np.mean(sample) - prob) < 5 * error


assert close_to(home, f1)
assert close_to(count == 0, math.exp(-1.0))
assert close_to(always_home, f_looks)
assert close_to(count[home] > 0, hidden)

# ---- sampling errors of the mean hop number, from groups of frame pairs ----
slope = f1 * (1 - i1e(1.0) / i0e(1.0))
se_f = math.sqrt(f1 * (1 - f1) / pairs)
se_unmoved = se_f / slope
se_msd = math.sqrt(3.0 / pairs)          # variance 2N^2 + N at N = 1
group_f = home.reshape(-1, pairs).mean(axis=1)
group_msd = (place**2).reshape(-1, pairs).mean(axis=1)
spread = np.std([invert(f) for f in group_f])
assert abs(spread / se_unmoved - 1) < 0.15   # 400 groups: 3.5 % noise
assert abs(np.std(group_msd) / se_msd - 1) < 0.15

# ---- square lattice, same total hop rate ----
side = 15
G2 = -np.eye(side * side)
for x, y in itertools.product(range(side), repeat=2):
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        if 0 <= x + dx < side and 0 <= y + dy < side:
            G2[(x + dx) * side + y + dy, x * side + y] += 0.25
centre = (side * side) // 2
f_square = unmoved(0.5)**2
assert abs(expm(G2)[centre, centre] - f_square) < 1e-9

# ---- worked example: round parameters ----
barrier, prefactor, spacing, frame = 1.0, 1e13, 3.84, 10.0
T1 = barrier / (K_B * math.log(prefactor * frame))


def mean_hops(T, interval=frame):
    return prefactor * interval * math.exp(-barrier / (K_B * T))


assert abs(mean_hops(T1) - 1) < 1e-10
naive1 = -math.log(f1)
D_true = spacing**2 / (2 * frame)
D_naive = naive1 * D_true
single_error = K_B * T1 * math.log(1 / naive1)
E_single = K_B * T1 * math.log(prefactor * frame / naive1)
assert abs(E_single - barrier - single_error) < 1e-12

# local Arrhenius slope: formula against finite differences
ratio = (1 - i1e(1.0) / i0e(1.0)) / naive1
logs = [math.log(-math.log(chain(mean_hops(T))[40]))
        for T in (T1 - 0.05, T1 + 0.05)]
beta = [1 / (K_B * T) for T in (T1 - 0.05, T1 + 0.05)]
E_local = -(logs[1] - logs[0]) / (beta[1] - beta[0])
assert abs(E_local - ratio * barrier) < 1e-4

temps = np.array([340.0, 350.0, 360.0, 370.0, 380.0])


def arrhenius(interval, reader):
    fractions = [chain(mean_hops(T, interval))[40] for T in temps]
    rates = [reader(f) / interval for f in fractions]
    line = np.polyfit(1 / (K_B * temps), np.log(rates), 1)
    return -line[0], math.exp(line[1])


E_naive, nu_naive = arrhenius(frame, lambda f: -math.log(f))
E_good, nu_good = arrhenius(frame, invert)
E_fast, nu_fast = arrhenius(1.0, lambda f: -math.log(f))
assert abs(E_good - barrier) < 1e-6
assert abs(nu_good / prefactor - 1) < 1e-4
assert E_naive < E_fast < barrier

# ---- neglected effects, sized at one expected hop ----
dwell, dT, double, tilt = 0.1, 2.0, 0.05, 0.01
row_length, coverage, extra = 20, 0.01, 0.3
blur = 1 - math.exp(-dwell / frame)
f_cold, f_hot = unmoved(mean_hops(T1 - dT)), unmoved(mean_hops(T1 + dT))
f_double = chain(1.0, double=double)[40]
right = 1 / (1 + math.exp(-tilt / (K_B * T1)))
f_tilt = chain(1.0, right=right)[40]
arg = 1 / math.cosh(tilt / (2 * K_B * T1))
assert abs(f_tilt - math.exp(arg - 1) * i0e(arg)) < 1e-11

G_row = np.zeros((row_length, row_length))
for i in range(row_length - 1):
    G_row[i, i + 1] = G_row[i + 1, i] = 0.5
G_row -= np.diag(G_row.sum(axis=0))
f_row = np.trace(expm(G_row)) / row_length

# Other units with site exclusion: site found occupied again with chance
# f + coverage * (1 - f); tested on a ring with all many-particle states.
L, theta = 8, 0.2
G_ring = -np.eye(L)
for i in range(L):
    G_ring[(i + 1) % L, i] += 0.5
    G_ring[(i - 1) % L, i] += 0.5
f_ring = expm(G_ring)[0, 0]
G_many = np.zeros((2**L, 2**L))
start = np.zeros(2**L)
occupied = np.array([s & 1 for s in range(2**L)])
for s in range(2**L):
    number = bin(s).count("1")
    start[s] = occupied[s] * theta**number * (1 - theta)**(L - number)
    for b in range(L):
        c = (b + 1) % L
        if (s >> b & 1) != (s >> c & 1):
            G_many[s ^ (1 << b) ^ (1 << c), s] += 0.5
            G_many[s, s] -= 0.5
again = occupied @ (expm(G_many) @ start) / theta
assert abs(again - (f_ring + theta * (1 - f_ring))) < 1e-10
f_crowd = f1 + coverage * (1 - f1)

crossing = math.exp(-extra / (K_B * T1))
# Parabolic barrier whose frequency is set equal to the prefactor (rough).
u = const.h * prefactor / (const.k * T1)
tunnel = quad(lambda x: math.exp(-x) / (1 + math.exp(-2 * math.pi * x / u)),
              -40, 60, points=[0.0], limit=300)[0]
assert abs(tunnel - (u / 2) / math.sin(u / 2)) < 1e-6

# ---- printed numbers ----
print("ONE HOP EXPECTED (N = 1)")
show("no hop, exp(-1)", math.exp(-1.0))
for m in (1, 2, 3):
    term = math.exp(-1.0) * 0.25**m / math.factorial(m)**2
    show(f"returned after {2 * m} hops", term, form=".5f")
show("unmoved fraction, row", f1)
show("unmoved fraction, simulated walks", home.mean())
show("share of unmoved that did hop", hidden)
show("unmoved fraction, square lattice", f_square)
show(f"unmoved in all of {looks} frames", f_looks)
print("N | unmoved | exp(-N) | naive N")
for N in (0.1, 0.5, 1.0, 2.0, 5.0):
    f = unmoved(N)
    print(f"{N:.1f} | {f:.4f} | {math.exp(-N):.4f} | {-math.log(f):.4f}")
print("EXAMPLE")
show("barrier", barrier, "eV", ".2f")
show("total prefactor", prefactor, "1/s", ".1e")
show("site spacing", spacing, "angstrom", ".2f")
show("frame interval", frame, "s", ".1f")
show("temperature for N = 1", T1, "K", ".1f")
show("D, correct", D_true, "angstrom^2/s", ".3f")
show("D, correct, converted", D_true * 1e-16, "cm^2/s", ".2e")
show("D, naive", D_naive, "angstrom^2/s", ".3f")
show("one-temperature barrier error", single_error, "eV")
show("local naive barrier at N = 1", E_local, "eV", ".3f")
print(f"fit range: {temps[0]:.0f} to {temps[-1]:.0f} K, {len(temps)} points")
print(f"N over fit range: {mean_hops(temps[0]):.3f} to "
      f"{mean_hops(temps[-1]):.3f}")
print(f"naive fit, 10 s frames: {E_naive:.3f} eV, {nu_naive:.1e} 1/s")
print(f"correct fit, 10 s frames: {E_good:.3f} eV, {nu_good:.1e} 1/s")
print(f"naive fit, 1 s frames: {E_fast:.3f} eV, {nu_fast:.1e} 1/s")
show("frame pairs", pairs, form="d")
show("standard error of unmoved fraction", se_f)
show("standard error of N, unmoved", se_unmoved)
show("standard error of N, mean square", se_msd)
print("NEGLECTED EFFECTS AT N = 1")
print(f"hop during {dwell:.1f} s imaging: {blur:.4f}")
print(f"unmoved at -/+ {dT:.0f} K: {f_cold:.4f} / {f_hot:.4f}")
print(f"unmoved, {100 * double:.0f} % double hops: {f_double:.4f}")
print(f"unmoved, {tilt:.2f} eV tilt per site: {f_tilt:.4f}")
print(f"unmoved, row of {row_length} sites: {f_row:.4f}")
print(f"site refilled or kept, coverage {coverage:.2f}: {f_crowd:.4f}")
print(f"row-crossing rate ratio, +{extra:.1f} eV: {crossing:.1e}")
show("tunnelling factor on the rate", tunnel, form=".3f")
show("unmoved with that factor", unmoved(tunnel))
print("ALL CHECKS PASSED")
```

Printed output:

```
ONE HOP EXPECTED (N = 1)
no hop, exp(-1): 0.3679
returned after 2 hops: 0.09197
returned after 4 hops: 0.00575
returned after 6 hops: 0.00016
unmoved fraction, row: 0.4658
unmoved fraction, simulated walks: 0.4648
share of unmoved that did hop: 0.2102
unmoved fraction, square lattice: 0.4161
unmoved in all of 10 frames: 0.3772
N | unmoved | exp(-N) | naive N
0.1 | 0.9071 | 0.9048 | 0.0975
0.5 | 0.6450 | 0.6065 | 0.4385
1.0 | 0.4658 | 0.3679 | 0.7641
2.0 | 0.3085 | 0.1353 | 1.1760
5.0 | 0.1835 | 0.0067 | 1.6953
EXAMPLE
barrier: 1.00 eV
total prefactor: 1.0e+13 1/s
site spacing: 3.84 angstrom
frame interval: 10.0 s
temperature for N = 1: 360.0 K
D, correct: 0.737 angstrom^2/s
D, correct, converted: 7.37e-17 cm^2/s
D, naive: 0.563 angstrom^2/s
one-temperature barrier error: 0.0083 eV
local naive barrier at N = 1: 0.725 eV
fit range: 340 to 380 K, 5 points
N over fit range: 0.150 to 5.463
naive fit, 10 s frames: 0.700 eV, 4.0e+08 1/s
correct fit, 10 s frames: 1.000 eV, 1.0e+13 1/s
naive fit, 1 s frames: 0.964 eV, 2.9e+12 1/s
frame pairs: 500
standard error of unmoved fraction: 0.0223
standard error of N, unmoved: 0.0865
standard error of N, mean square: 0.0775
NEGLECTED EFFECTS AT N = 1
hop during 0.1 s imaging: 0.0100
unmoved at -/+ 2 K: 0.5128 / 0.4208
unmoved, 5 % double hops: 0.4582
unmoved, 0.01 eV tilt per site: 0.4631
unmoved, row of 20 sites: 0.4874
site refilled or kept, coverage 0.01: 0.4711
row-crossing rate ratio, +0.3 eV: 6.3e-05
tunnelling factor on the rate: 1.078
unmoved with that factor: 0.4465
ALL CHECKS PASSED
```
